# Flight time of a 28 dalton ion accelerated through 5 kV: verification in Python

```python
# Result under test: an ion of mass m and charge n*e, starting at rest, falling
# through V and covering L in all, arrives after t = L*sqrt(m/(2*n*e*V)) when the
# acceleration length D is neglected; the neglect costs at most D/v, where v is
# the final speed, if the field never grows along the path.
# R: tip radius; A = ln(1 + 2D/R) for a paraboloid tip and counter electrode.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

e, dalton, c = const.e, const.atomic_mass, const.c
V, L, M = 5000.0, 0.100, 28.0          # volt, metre, dalton
R, D = 40e-9, 40e-6                    # metre, rough atom-probe values
r_det, T = 0.040, 50.0                 # metre, kelvin, rough values
removal_eV, mass_defect = 8.0, 0.02    # eV, dalton, rough values
pulse_drop = 0.01                      # fraction of V


def flight_time(mass=M, volt=V, path=L, n=1):
    return path * np.sqrt(mass * dalton / (2 * n * e * volt))


def newton_time(field, gap, mass=M, n=1, path=L):
    """Integrate m*s'' = n*e*field(s) from rest across the gap, then drift.
    Internal units: micrometre and nanosecond. Returns gap time, total, speed."""
    gap_um = gap * 1e6
    accel = n * e / (mass * dalton) * 1e-12

    def rhs(t, y):
        return [y[1], accel * field(y[0] * 1e-6)]

    def reached(t, y):
        return y[0] - gap_um
    reached.terminal = True
    reached.direction = 1
    t_end = gap_um / 10.0
    sol = solve_ivp(rhs, (0.0, t_end), [0.0, 0.0], method="DOP853",
                    events=reached, rtol=1e-11, atol=1e-13,
                    max_step=t_end / 50)
    assert len(sol.t_events[0]) == 1
    t_gap = sol.t_events[0][0] * 1e-9
    speed = sol.y_events[0][0][1] * 1e3
    return t_gap, t_gap + (path - gap) / speed, speed


t0 = flight_time()
v = np.sqrt(2 * e * V / (M * dalton))
K = np.sqrt(dalton / (2 * e)) * 1e3    # microsecond per mm, for Da and volt

# The paraboloid potential solves Laplace's equation; the tip has radius R.
x, y, z = sp.symbols("x y z", real=True)
pot = sp.log(sp.sqrt(x**2 + y**2 + z**2) + z)
laplacian = sum(sp.diff(pot, q, 2) for q in (x, y, z))
for point in [(0.7, 0.4, 0.9), (1.3, -0.2, -0.5)]:
    assert abs(float(laplacian.subs(dict(zip((x, y, z), point))))) < 1e-12
rho = sp.symbols("rho", real=True)
surface = sp.Rational(1, 2) - rho**2 / 2        # tip surface for R = 1
for value in (0.0, 0.3, 1.7):
    height = float(surface.subs(rho, value))
    assert abs(np.hypot(value, height) + height - 1.0) < 1e-12
assert abs(sp.diff(surface, rho, 2).subs(rho, 0)) == 1

# Sharp tip: Newton's equation against energy conservation and the integral.
A = np.log(1 + 2 * D / R)
apex_field = 2 * V / (R * A)


def tip_field(s):
    return apex_field / (1 + 2 * s / R)


tip_gap, tip_total, tip_speed = newton_time(tip_field, D)
integral = quad(lambda w: np.exp(w * w), 0, np.sqrt(A), epsabs=0, epsrel=1e-11)[0]
gap_formula = R * np.sqrt(A) / v * integral
tip_delay = gap_formula - D / v
assert abs(tip_speed / v - 1) < 1e-7
assert abs(tip_gap / gap_formula - 1) < 1e-7
assert 0 < tip_total - t0 < D / v
assert abs((tip_total - t0) / tip_delay - 1) < 1e-2   # small difference of times
assert round(tip_total * 1e6, 2) == 0.54 and round(t0 * 1e6, 2) == 0.54

# Uniform gaps: total time (L + gap)/v, for a short and a long gap.
for gap in (D, 0.010):
    t_gap, long_total, speed = newton_time(lambda s: V / gap, gap)
    assert abs(t_gap * v / (2 * gap) - 1) < 1e-7
    assert abs(long_total * v / (L + gap) - 1) < 1e-7

# Scaling with mass and charge, and recovery of m/n from Newton times.
for mass, n in [(14.0, 1), (29.0, 1), (56.0, 2)]:
    total = newton_time(tip_field, D, mass, n)[1]
    assert abs(total / flight_time(mass, n=n) - 1) < D / L
    ratio = 2 * e * V * total**2 / L**2 / dalton
    assert abs(ratio / (mass / n) - 1) < 2.1 * D / L
m_back = 2 * e * V * tip_total**2 / L**2 / dalton
assert abs(K * 100 * np.sqrt(M / V) / (tip_total * 1e6) - 1) < D / L

# Neglected effects, each from a full recalculation of the time, except that
# the relativistic shift is the leading term, compared with such a recalculation.
# The voltage deficit is taken as constant while the ion crosses the gap.
t_edge = flight_time(path=np.hypot(L, r_det))
assert abs(t_edge * v * np.cos(np.arctan(r_det / L)) / L - 1) < 1e-12
d_edge = t_edge - t0
d_pulse = flight_time(volt=V * (1 - pulse_drop)) - t0
d_removal = flight_time(volt=V - removal_eV) - t0
d_mass = flight_time(mass=M - mass_defect) - t0
kT = const.k * T / e
d_heat = flight_time(volt=V + kT) - t0
step = flight_time(mass=M + 1) - t0
assert abs(d_pulse / (t0 * pulse_drop / 2) - 1) < 0.01
assert abs(d_removal / (t0 * removal_eV / (2 * V)) - 1) < 0.01
assert abs(d_mass / (-t0 * mass_defect / (2 * M)) - 1) < 0.01
assert abs(step / (t0 / (2 * M)) - 1) < 0.02
small_path = flight_time(path=L * 1.001) - t0
assert abs(small_path / (t0 * 0.001) - 1) < 1e-9
eps = e * V / (M * dalton * c**2)
gamma = 1 + eps
t_rel = L / (c * np.sqrt(1 - 1 / gamma**2))
d_rel = 0.75 * eps * t0
assert abs((t_rel - t0) / d_rel - 1) < 1e-2   # rounding of 1 - 1/gamma^2
assert d_edge > step > max(d_pulse, d_removal, abs(d_mass), tip_delay)
m_edge = 2 * e * V * t_edge**2 / L**2 / dalton
m_pulse = M * ((t0 + d_pulse) / t0)**2

print(f"elementary charge                     {e:.6e} C")
print(f"one dalton                            {dalton:.6e} kg")
print(f"ion mass, input                       {M:.0f} Da")
print(f"ion mass                              {M * dalton:.4e} kg")
print(f"accelerating voltage, input           {V / 1e3:.1f} kV")
print(f"flight path, input                    {L * 1e3:.0f} mm")
print(f"kinetic energy                        {e * V:.4e} J")
print(f"final speed v                         {v:.4e} m/s")
print(f"flight time t                         {t0 * 1e6:.4f} us")
print(f"flight time t                         {t0 * 1e9:.1f} ns")
print(f"K in t = K L sqrt(M/(nV))             {K:.6f} us/mm (Da, V)")
print(f"tip radius R, rough input             {R * 1e9:.0f} nm")
print(f"tip to electrode D, rough input       {D * 1e6:.0f} um")
print(f"A = ln(1 + 2D/R)                      {A:.3f}")
print(f"apex field                            {apex_field * 1e-9:.1f} V/nm")
print(f"integral of exp(w^2) to sqrt(A)       {integral:.2f}")
print(f"gap time, integral formula            {gap_formula * 1e9:.4f} ns")
print(f"gap time, Newton's equation           {tip_gap * 1e9:.4f} ns")
print(f"gap time at full speed, D/v           {D / v * 1e9:.4f} ns")
print(f"delay by acceleration at the tip      {tip_delay * 1e9:.4f} ns")
print(f"bound on relative delay, D/L          {D / L:.1e}")
print(f"total time, Newton, tip field         {tip_total * 1e6:.4f} us")
print(f"mass recovered from that time         {m_back:.3f} Da")
print(f"total time, uniform 10 mm gap         {long_total * 1e6:.4f} us")
print(f"time step from 28 to 29 Da            {step * 1e9:.2f} ns")
print(f"detector radius, rough input          {r_det * 1e3:.0f} mm")
print(f"path to detector edge                 {np.hypot(L, r_det) * 1e3:.1f} mm")
print(f"shift, detector edge                  {d_edge * 1e9:+.1f} ns")
print(f"apparent mass at edge, uncorrected    {m_edge:.2f} Da")
print(f"constant voltage deficit, input       {pulse_drop * 100:.0f} percent")
print(f"shift, voltage deficit                {d_pulse * 1e9:+.2f} ns")
print(f"apparent mass with that deficit       {m_pulse:.2f} Da")
print(f"removal and ionization, rough input   {removal_eV:.0f} eV")
print(f"shift, removal and ionization         {d_removal * 1e9:+.2f} ns")
print(f"isotope mass below 28, rough input    {mass_defect:.2f} Da")
print(f"shift, isotope mass                   {d_mass * 1e9:+.2f} ns")
print(f"specimen temperature, rough input     {T:.0f} K")
print(f"thermal energy kT                     {kT * 1e3:.2f} meV")
print(f"shift, thermal energy                 {d_heat * 1e9:+.1e} ns")
print(f"eV/(m c^2)                            {eps:.2e}")
print(f"shift, relativity                     {d_rel * 1e9:+.1e} ns")
print("ALL CHECKS PASSED")
```

Printed output:

```
elementary charge                     1.602177e-19 C
one dalton                            1.660539e-27 kg
ion mass, input                       28 Da
ion mass                              4.6495e-26 kg
accelerating voltage, input           5.0 kV
flight path, input                    100 mm
kinetic energy                        8.0109e-16 J
final speed v                         1.8563e+05 m/s
flight time t                         0.5387 us
flight time t                         538.7 ns
K in t = K L sqrt(M/(nV))             0.071987 us/mm (Da, V)
tip radius R, rough input             40 nm
tip to electrode D, rough input       40 um
A = ln(1 + 2D/R)                      7.601
apex field                            32.9 V/nm
integral of exp(w^2) to sqrt(A)       394.66
gap time, integral formula            0.2345 ns
gap time, Newton's equation           0.2345 ns
gap time at full speed, D/v           0.2155 ns
delay by acceleration at the tip      0.0190 ns
bound on relative delay, D/L          4.0e-04
total time, Newton, tip field         0.5387 us
mass recovered from that time         28.002 Da
total time, uniform 10 mm gap         0.5926 us
time step from 28 to 29 Da            9.54 ns
detector radius, rough input          40 mm
path to detector edge                 107.7 mm
shift, detector edge                  +41.5 ns
apparent mass at edge, uncorrected    32.48 Da
constant voltage deficit, input       1 percent
shift, voltage deficit                +2.71 ns
apparent mass with that deficit       28.28 Da
removal and ionization, rough input   8 eV
shift, removal and ionization         +0.43 ns
isotope mass below 28, rough input    0.02 Da
shift, isotope mass                   -0.19 ns
specimen temperature, rough input     50 K
thermal energy kT                     4.31 meV
shift, thermal energy                 -2.3e-04 ns
eV/(m c^2)                            1.92e-07
shift, relativity                     +7.7e-05 ns
ALL CHECKS PASSED
```
